# The frozen-core Hamiltonian for valence electrons, derived against objections: a numerical check

```python
"""Frozen-core Hamiltonian: result under test.

For core orbitals i,j that stay doubly occupied, the full Hamiltonian
projected on the filled-core space equals the valence-only operator
  E_core + sum ht_tu E_tu + 1/2 sum (tu|vw) e_tuvw,
  E_core = E_nuc + 2 sum_i h_ii + sum_ij [2(ii|jj) - (ij|ji)],
  ht_tu  = h_tu + sum_i [2(tu|ii) - (ti|iu)].
h: one-electron integrals; g[p,q,r,s] = (pq|rs), charge-cloud order;
t,u,v,w: valence orbitals; E, e: spin-summed excitation operators.
The reference side applies creation and annihilation operators to
occupation bit strings (bit 2p: orbital p spin up, bit 2p+1: spin down).
Energies are in hartree, lengths in bohr.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo, fci
from pyscf.fci import cistring


def annihilate(bits, k):
    if not (bits >> k) & 1:
        return bits, 0
    below = bin(bits & ((1 << k) - 1)).count("1")
    return bits ^ (1 << k), 1 - 2 * (below % 2)


def create(bits, k):
    if (bits >> k) & 1:
        return bits, 0
    below = bin(bits & ((1 << k) - 1)).count("1")
    return bits | (1 << k), 1 - 2 * (below % 2)


def determinants(n_orb, n_up, n_down):
    return [sum(1 << (2 * p) for p in up) + sum(1 << (2 * p + 1) for p in down)
            for up in combinations(range(n_orb), n_up)
            for down in combinations(range(n_orb), n_down)]


def hamiltonian_columns(h, g, rows, columns):
    """Matrix <row|H|column> from the operator strings, no constant term."""
    position = {d: k for k, d in enumerate(rows)}
    n_so = 2 * len(h)
    matrix = np.zeros((len(rows), len(columns)), dtype=complex)
    for col, det in enumerate(columns):
        for q in range(n_so):
            d1, s1 = annihilate(det, q)
            if s1 == 0:
                continue
            for p in range(q % 2, n_so, 2):
                d2, s2 = create(d1, p)
                if s2:
                    matrix[position[d2], col] += s1 * s2 * h[p // 2, q // 2]
            for s in range(n_so):
                d2, s2 = annihilate(d1, s)
                if s2 == 0:
                    continue
                for r in range(s % 2, n_so, 2):
                    d3, s3 = create(d2, r)
                    if s3 == 0:
                        continue
                    for p in range(q % 2, n_so, 2):
                        d4, s4 = create(d3, p)
                        if s4:
                            matrix[position[d4], col] += (
                                0.5 * s1 * s2 * s3 * s4
                                * g[p // 2, q // 2, r // 2, s // 2])
    return matrix


def frozen_core(h, g, n_core, constant):
    """Derived formulas: E_core, Coulomb and exchange dressing, ht, valence g."""
    c, v = slice(0, n_core), slice(n_core, None)
    e_core = (constant + 2 * np.trace(h[c, c])
              + 2 * np.einsum("iijj->", g[c, c, c, c])
              - np.einsum("ijji->", g[c, c, c, c]))
    coulomb = 2 * np.einsum("tuii->tu", g[v, v, c, c])
    exchange = -np.einsum("tiiu->tu", g[v, c, c, v])
    return e_core, coulomb, exchange, h[v, v] + coulomb + exchange, g[v, v, v, v]


def compare_blocks(h, g, n_core, constant, n_up, n_down):
    """Projected full H against the valence-only H; also the leakage block."""
    n_orb = len(h)
    e_core, _, _, h_dressed, g_val = frozen_core(h, g, n_core, constant)
    val_dets = determinants(n_orb - n_core, n_up, n_down)
    filled = (1 << (2 * n_core)) - 1
    embedded = [(d << (2 * n_core)) | filled for d in val_dets]
    all_dets = determinants(n_orb, n_up + n_core, n_down + n_core)
    full = hamiltonian_columns(h, g, all_dets, embedded)
    place = {d: k for k, d in enumerate(all_dets)}
    inside = [place[d] for d in embedded]
    projected = full[inside] + constant * np.eye(len(embedded))
    leakage = np.delete(full, inside, axis=0)
    valence = (hamiltonian_columns(h_dressed, g_val, val_dets, val_dets)
               + e_core * np.eye(len(val_dets)))
    return np.abs(projected - valence).max(), valence, leakage, len(all_dets)


# Random complex integrals: two core and three valence orbitals, all sectors
rng = np.random.default_rng(7)


def random_hermitian(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (a + a.conj().T) / 2


h_rand = random_hermitian(5)
factors = np.array([random_hermitian(5) for _ in range(6)])
g_rand = np.einsum("kpq,krs->pqrs", factors, factors)
max_dev_random, max_leak_random, n_sectors = 0.0, 0.0, 0
for up in range(4):
    for down in range(4):
        dev, _, leak, _ = compare_blocks(h_rand, g_rand, 2, 0.7, up, down)
        max_dev_random = max(max_dev_random, dev)
        max_leak_random = max(max_leak_random, np.linalg.norm(leak))
        n_sectors += 1
assert max_dev_random < 1e-10
assert max_leak_random > 0.1  # H itself does not preserve the filled core

# Unitary mixing of the core orbitals must change neither E_core nor ht
mix = np.eye(5, dtype=complex)
mix[:2, :2] = np.linalg.qr(rng.normal(size=(2, 2))
                           + 1j * rng.normal(size=(2, 2)))[0]
h_mix = mix.conj().T @ h_rand @ mix
g_mix = np.einsum("pqrs,pa,qb,rc,sd->abcd", g_rand, mix.conj(), mix,
                  mix.conj(), mix, optimize=True)
assert np.abs(h_mix[:2, :2] - h_rand[:2, :2]).max() > 1e-3
before = frozen_core(h_rand, g_rand, 2, 0.7)
after = frozen_core(h_mix, g_mix, 2, 0.7)
assert abs(before[0] - after[0]) < 1e-10
assert np.abs(before[3] - after[3]).max() < 1e-10


# Lithium hydride, one frozen core orbital
def lih(distance):
    mol = gto.M(atom=[["Li", (0, 0, 0)], ["H", (0, 0, distance)]],
                unit="Bohr", basis="6-31g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    orb = mf.mo_coeff
    n_orb = orb.shape[1]
    h = orb.T @ mf.get_hcore() @ orb
    g = ao2mo.restore(1, ao2mo.kernel(mol, orb), n_orb)
    e_full, ci = fci.direct_spin1.kernel(h, g, n_orb, (2, 2), tol=1e-12,
                                         max_cycle=200, ecore=mol.energy_nuc())
    return mf, h, g, mol.energy_nuc(), e_full, np.asarray(ci)


R_NEAR, R_FAR = 3.0, 5.0
mf, h, g, e_nuc, e_full, ci = lih(R_NEAR)
n_orb = len(h)
e_core, coulomb, exchange, h_dressed, g_val = frozen_core(h, g, 1, e_nuc)
dev_lih, valence_matrix, leakage, n_full = compare_blocks(h, g, 1, e_nuc, 1, 1)
assert dev_lih < 1e-10
levels, vectors = np.linalg.eigh(valence_matrix)
e_frozen = levels[0]
leak_norm = np.linalg.norm(leakage @ vectors[:, 0])
assert leak_norm > 1e-4
assert e_frozen >= e_full - 1e-9

# Hartree-Fock energy, orbital energy and Brillouin condition
repulsion = g_val[0, 0, 0, 0]
e_hf_built = e_core + 2 * h_dressed[0, 0] + repulsion
assert abs(e_hf_built - mf.e_tot) < 1e-8
# orbital quantities are first order in the remaining SCF gradient
eps_built = h_dressed[0, 0] + repulsion
assert abs(eps_built - mf.mo_energy[1]) < 1e-5
assert abs(h_dressed[0, 1] + g_val[0, 1, 0, 0]) < 1e-5

# Weight of filled-core determinants in the full wave function
strings = cistring.make_strings(range(n_orb), 2)
has_core = np.array([int(s) & 1 for s in strings], dtype=bool)
weight = np.sum(ci[np.ix_(has_core, has_core)] ** 2) / np.sum(ci ** 2)
assert 0.5 < weight < 1.0

# Energy when the exchange part of the dressing is wrongly left out
val_dets = determinants(n_orb - 1, 1, 1)
no_exchange = hamiltonian_columns(h_dressed - exchange, g_val, val_dets, val_dets)
e_no_exchange = e_core + np.linalg.eigvalsh(no_exchange)[0]

# Second bond length: what remains of the error in an energy difference
_, h_far, g_far, nuc_far, e_full_far, _ = lih(R_FAR)
core_far, _, _, hd_far, gv_far = frozen_core(h_far, g_far, 1, nuc_far)
e_frozen_far = core_far + np.linalg.eigvalsh(
    hamiltonian_columns(hd_far, gv_far, val_dets, val_dets))[0]
assert e_frozen_far >= e_full_far - 1e-9

ev = physical_constants["Hartree energy in eV"][0]
sign = 1.0 if h[1, 2] >= 0 else -1.0  # fixes the free relative orbital sign
error_near, error_far = e_frozen - e_full, e_frozen_far - e_full_far

print("RANDOM COMPLEX INTEGRALS, 2 core + 3 valence orbitals")
print(f"valence spin sectors compared: {n_sectors}")
print(f"largest matrix-element deviation: {max_dev_random:.1e}")
print(f"largest norm of the leakage block: {max_leak_random:.2f}")
print("LiH, 6-31G, RHF orbitals, lowest orbital frozen")
print(f"bond length: {R_NEAR:.1f} bohr")
print(f"spatial orbitals: {n_orb}")
print(f"determinants, full / frozen core: {n_full} / {len(val_dets)}")
print(f"largest matrix-element deviation: {dev_lih:.1e} hartree")
print("Core constant (hartree)")
print(f"nuclear repulsion E_nuc: {e_nuc:.6f}")
print(f"core one-electron part 2 h_11: {2 * h[0, 0]:.6f}")
print(f"core repulsion (11|11): {g[0, 0, 0, 0]:.6f}")
print(f"E_core: {e_core:.6f}")
print("Occupied valence orbital 2, diagonal integrals (hartree)")
print(f"bare h_22: {h[1, 1]:.6f}")
print(f"Coulomb dressing 2(22|11): {coulomb[0, 0]:.6f}")
print(f"exchange dressing -(21|12): {exchange[0, 0]:.6f}")
print(f"dressed ht_22: {h_dressed[0, 0]:.6f}")
print(f"valence repulsion (22|22): {repulsion:.6f}")
print("Coupling of orbital 2 to lowest empty orbital 3 (hartree)")
print(f"bare h_23: {sign * h[1, 2]:.6f}")
print(f"Coulomb dressing 2(23|11): {sign * coulomb[0, 1]:.6f}")
print(f"exchange dressing -(21|13): {sign * exchange[0, 1]:.6f}")
print(f"dressed ht_23: {sign * h_dressed[0, 1]:.6f}")
print(f"valence integral (23|22): {sign * g_val[0, 1, 0, 0]:.6f}")
print("Energies (hartree)")
print(f"Hartree-Fock from E_core + 2 ht_22 + (22|22): {e_hf_built:.6f}")
print(f"Hartree-Fock from the SCF program: {mf.e_tot:.6f}")
print(f"orbital energy from ht_22 + (22|22): {eps_built:.6f}")
print(f"orbital energy from the SCF program: {mf.mo_energy[1]:.6f}")
print(f"frozen-core CI energy: {e_frozen:.6f}")
print(f"full CI energy: {e_full:.6f}")
print(f"frozen-core CI without exchange dressing: {e_no_exchange:.6f}")
print("Size of the approximation")
print(f"frozen-core error: {1e3 * error_near:.4f} millihartree")
print(f"frozen-core error converted: {1e3 * ev * error_near:.3f} meV")
print(f"leakage norm |QH|frozen ground state>|: {leak_norm:.5f} hartree")
print(f"filled-core weight in full CI state: {weight:.7f}")
print(f"Second bond length: {R_FAR:.1f} bohr")
print(f"frozen-core CI energy: {e_frozen_far:.6f} hartree")
print(f"full CI energy: {e_full_far:.6f} hartree")
print(f"frozen-core error: {1e3 * error_far:.4f} millihartree")
print(f"stretching energy, frozen core: {e_frozen_far - e_frozen:.6f} hartree")
print(f"stretching energy, full CI: {e_full_far - e_full:.6f} hartree")
print(f"error left in the difference: {1e3 * (error_far - error_near):.4f} millihartree")
print("no test failed")
```

Output:

```
RANDOM COMPLEX INTEGRALS, 2 core + 3 valence orbitals
valence spin sectors compared: 16
largest matrix-element deviation: 3.6e-14
largest norm of the leakage block: 73.02
LiH, 6-31G, RHF orbitals, lowest orbital frozen
bond length: 3.0 bohr
spatial orbitals: 11
determinants, full / frozen core: 3025 / 100
largest matrix-element deviation: 4.4e-15 hartree
Core constant (hartree)
nuclear repulsion E_nuc: 1.000000
core one-electron part 2 h_11: -9.550297
core repulsion (11|11): 1.648607
E_core: -6.901690
Occupied valence orbital 2, diagonal integrals (hartree)
bare h_22: -1.450134
Coulomb dressing 2(22|11): 0.683210
exchange dressing -(21|12): -0.009438
dressed ht_22: -0.776362
valence repulsion (22|22): 0.475237
Coupling of orbital 2 to lowest empty orbital 3 (hartree)
bare h_23: 0.029231
Coulomb dressing 2(23|11): 0.019604
exchange dressing -(21|13): -0.005625
dressed ht_23: 0.043210
valence integral (23|22): -0.043210
Energies (hartree)
Hartree-Fock from E_core + 2 ht_22 + (22|22): -7.979178
Hartree-Fock from the SCF program: -7.979178
orbital energy from ht_22 + (22|22): -0.301126
orbital energy from the SCF program: -0.301126
frozen-core CI energy: -7.997867
full CI energy: -7.998142
frozen-core CI without exchange dressing: -7.979051
Size of the approximation
frozen-core error: 0.2748 millihartree
frozen-core error converted: 7.477 meV
leakage norm |QH|frozen ground state>|: 0.03379 hartree
filled-core weight in full CI state: 0.9999218
Second bond length: 5.0 bohr
frozen-core CI energy: -7.962701 hartree
full CI energy: -7.962968 hartree
frozen-core error: 0.2664 millihartree
stretching energy, frozen core: 0.035165 hartree
stretching energy, full CI: 0.035174 hartree
error left in the difference: -0.0083 millihartree
no test failed
```
